\section*{Why donor-acceptor luminescence shifts to the red after a pulse}

\section{What one pair emits}

\textbf{Q.} After a short flash, the donor-acceptor band of a doped crystal is said to slide to lower photon energy as one waits. The energy levels do not change with time. What can slide?

\textbf{A.} The band is a sum over pairs with different separations $r$, and each separation has its own photon energy. Before emission the donor holds its electron and the acceptor its hole, so both are neutral. Relative to two distant ionized centres with no carriers, this state has energy $E_g-E_D-E_A$, where $E_g$ is the gap and $E_D$, $E_A$ are the binding energies. After emission a positive donor and a negative acceptor remain, with energy $-C/r$. The photon carries the difference:
\begin{equation}
E(r)=E_\infty+\frac{C}{r},\qquad E_\infty=E_g-E_D-E_A,\qquad C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}.
\label{energy}
\end{equation}
The minus sign of the attraction becomes a plus because the final energy is subtracted. Close pairs emit bluer light. If a phonon is emitted too, its energy is subtracted for every $r$ alike. I assume that the share of each phonon channel does not depend on $r$, so each replica, if it is sharp, shifts as the no-phonon line does. The last section sizes a possible departure from this in an indirect crystal.

\textbf{Q.} Then close and distant pairs must also differ in speed. Why should the rate be exponential in $r$?

\textbf{A.} For a single conduction valley and a transition operator that is local in position, the rate is proportional to the squared overlap of the electron and hole envelopes. Take 1s envelopes $\sqrt{\alpha^3/\pi}\,e^{-\alpha s}$ for the electron and the same form with $\beta>\alpha$ for the more tightly bound hole. Their overlap is a convolution, so Fourier transforms multiply. The transform of $e^{-\alpha s}$ is $8\pi\alpha/(k^2+\alpha^2)^2$. With $u=k^2+\alpha^2$, $v=k^2+\beta^2$ and $D=v-u=\beta^2-\alpha^2$, squaring $1/(uv)=(1/u-1/v)/D$ gives
\begin{equation}
\frac{1}{u^2v^2}=\frac{1}{D^2}\left(\frac1{u^2}+\frac1{v^2}\right)-\frac{2}{D^3}\left(\frac1u-\frac1v\right).
\end{equation}
In real space $1/u$ becomes $e^{-\alpha r}/(4\pi r)$ and $1/u^2$ becomes $e^{-\alpha r}/(8\pi\alpha)$; for $v$ replace $\alpha$ by $\beta$. The prefactor is $(\alpha\beta)^{3/2}/\pi$ times $64\pi^2\alpha\beta$, so
\begin{equation}
S=\frac{8(\alpha\beta)^{3/2}}{D^2}\left[\beta e^{-\alpha r}+\alpha e^{-\beta r}-\frac{4\alpha\beta}{Dr}\left(e^{-\alpha r}-e^{-\beta r}\right)\right].
\end{equation}
At large $r$ the terms in $e^{-\beta r}$ and the term in $1/r$ drop out relative to the first. With $a=1/\alpha$,
\begin{equation}
W(r)=W_0\,e^{-2r/a}.
\label{rate}
\end{equation}
The factor 2 comes from squaring the overlap. The more extended carrier, here the electron, sets $a$. Outside the donor core its tail obeys $\hbar^2/(2ma^2)=E_D$, hence $a=\hbar/\sqrt{2mE_D}$.

\section{Many donors compete for one hole}

\textbf{Q.} An acceptor has many donors around it. Once one of them has taken the hole, the others are out of the game. Does that not spoil any argument made pair by pair?

\textbf{A.} It changes the intensity but not the position of the maximum, under conditions that I state now. Donors of density $N$ far outnumber the acceptors and remain neutral. Their positions are random and uncorrelated. The pulse is short and leaves every centre neutral at $t=0$. Carriers are neither released nor recaptured, and they do not hop.

Divide space around an acceptor into small cells $dV$, each occupied by a donor with probability $N\,dV$. An empty cell leaves the hole alone; an occupied one lets it survive to time $t$ with probability $e^{-Wt}$. The average survival is a product over independent cells:
\begin{equation}
Q(t)=\prod_{\text{cells}}\left[1-N\,dV\left(1-e^{-Wt}\right)\right]
=\exp\left[-4\pi N\int_0^\infty\left(1-e^{-W(r)t}\right)r^2dr\right].
\label{survival}
\end{equation}
Now ask for light from a donor in one chosen cell. The cell must be occupied, its donor must not yet have acted, and it must act now: this gives $N\,dV\,W e^{-Wt}$. All other cells must have spared the hole, which gives $Q(t)$ again, because leaving out one infinitesimal cell does not change the product. Per acceptor, the emission rate from separations between $r$ and $r+dr$ is
\begin{equation}
4\pi r^2N\,W(r)\,e^{-W(r)t}\,Q(t)\,dr.
\label{emission}
\end{equation}
Competition enters through $Q(t)$, which is common to all $r$. It dims the whole distribution and leaves its maximum in place.

This was tested on 60\,000 acceptors with randomly placed donors, at $Na^3=0.01$ and $W_0t=100$. In nine intervals of width $0.5a$ between $1.5a$ and $6a$, the sampled emission agreed with (\ref{emission}) within five standard errors, each standard error being below 4\% of the predicted value.

\section{Which separation dominates}

\textbf{Q.} I would guess the answer from $W(r)t=1$. Closer pairs have finished and farther ones have hardly begun.

\textbf{A.} That guess gives $r=(a/2)\ln(W_0t)$. It has the right late-time form, but it ignores the fact that there are more distant pairs than close ones. It also leaves open what is being maximized. A spectrum plotted against photon energy counts photons per unit energy, not per unit separation. From (\ref{energy}), $|dE/dr|=C/r^2$, so
\begin{equation}
I(E,t)\propto r^2We^{-Wt}\left|\frac{dr}{dE}\right|\propto r^4\,W(r)\,e^{-W(r)t}.
\end{equation}
I treat both cases together with a power $r^n$: $n=2$ per unit separation and $n=4$ per unit photon energy. Let $x=2r/a$ and $T=W_0t$. Up to terms independent of $x$, the logarithm to be maximized and its derivative are
\begin{equation}
G=n\ln x-x-Te^{-x},\qquad G'=\frac nx-1+Te^{-x}.
\end{equation}
The maximum therefore satisfies
\begin{equation}
W_0t\,e^{-x}=1-\frac nx .
\label{root}
\end{equation}

\textbf{Q.} Could this have several solutions, or give a minimum?

\textbf{A.} No. For $x\le n$ the derivative $G'$ is positive, so there is no solution there. For $x>n$ the left side of (\ref{root}) falls steadily towards zero, while the right side rises from zero towards one. They cross once. Before the crossing $G'>0$ and after it $G'<0$, so the crossing is the maximum.

The left side is $W(r)t$ at the peak. It equals $1-n/x$, which is less than one, so the dominant pairs lie farther out than your guess.

\textbf{Q.} Where is the logarithm?

\textbf{A.} Write $L=\ln(W_0t)$ and take the logarithm of (\ref{root}):
\begin{equation}
x=L-\ln\left(1-\frac nx\right).
\label{log}
\end{equation}
As $t\to\infty$, $x$ cannot stay bounded, because the left side of (\ref{root}) would then exceed one. So $x\to\infty$, the last term of (\ref{log}) vanishes, and $x-L\to0$. Hence
\begin{equation}
r_p(t)\;\to\;\frac a2\ln(W_0t)\qquad\text{for }\ln(W_0t)\gg1 .
\label{growthlaw}
\end{equation}
For the corrections, expand $-\ln(1-n/x)=n/x+n^2/(2x^2)+O(x^{-3})$. Since $x=L+O(1/L)$, replacing $x$ by $L$ in these terms costs only $O(L^{-3})$:
\begin{equation}
x=L+\frac nL+\frac{n^2}{2L^2}+O(L^{-3}).
\end{equation}

\textbf{Q.} At $W_0t<1$ your logarithm is negative. A negative separation is absurd.

\textbf{A.} The logarithmic law is a late-time law. For $W_0t\to0$ the left side of (\ref{root}) vanishes, so $x\to n$ and $r_p\to na/2$. The spectral peak then waits at $r=2a$. Too few pairs have recombined to alter the distribution, and its maximum is the fixed one of $r^4e^{-2r/a}$. At such short distances the pure exponential (\ref{rate}) is only rough: with the full overlap $S$ and the crystal values used below, the plateau lies near $2.3a$.

Between the limits, differentiate (\ref{log}) with respect to $L$:
\begin{equation}
1-\frac{dx}{dL}=\frac{n/x^2}{1-n/x}\,\frac{dx}{dL}
\quad\Rightarrow\quad
\frac{dx}{dL}=\frac{1}{1+\dfrac{n}{x(x-n)}} .
\label{slope}
\end{equation}
This is positive for every $x>n$, so the dominant separation grows at all times. Its slope rises from zero towards $a/2$ per unit of $\ln t$.

\textbf{Q.} Do the excitations migrate from close pairs to distant ones?

\textbf{A.} Not in this model. For each fixed $r$, the emission (\ref{emission}) only decreases with time, since both $e^{-Wt}$ and $Q$ decrease. Close pairs fade sooner, and the maximum moves to those still glowing.

\section{The red shift}

\textbf{Q.} Then the peak should move by equal steps of energy per decade of time.

\textbf{A.} The separation does so at late times; the energy does not, because it goes as $1/r$. Put $r_p=ax/2$ into (\ref{energy}):
\begin{equation}
E_p(t)=E_\infty+\frac{2C}{a}\,\frac1x\;\to\;E_\infty+\frac{2C}{a\,\ln(W_0t)} .
\end{equation}
For $n=4$, $x(x-4)+4=(x-2)^2$, so (\ref{slope}) becomes $dx/dL=x(x-4)/(x-2)^2$ and
\begin{equation}
\frac{dE_p}{dL}=-\frac{2C}{a\,x^2}\frac{dx}{dL}=-\frac{2C}{a}\,\frac{x-4}{x(x-2)^2}.
\label{shift}
\end{equation}
The shift per decade is $\ln10$ times this. It is negative, a red shift, at all times. Its size vanishes on the early plateau and falls as $1/L^2$ at late times, so it has a maximum between. Setting the logarithmic derivative to zero,
\begin{equation}
\frac1{x-4}-\frac1x=\frac2{x-2}
\;\Rightarrow\;4(x-2)=2x(x-4)
\;\Rightarrow\;x^2-6x+4=0 .
\end{equation}
The root above 4 is $x=3+\sqrt5\approx5.24$. Equation (\ref{root}) then gives $W_0t=e^x(1-4/x)\approx44$. Per decade of time, the peak moves fastest at that delay and more slowly afterwards. Per unit of time it only slows down: dividing (\ref{shift}) by $W_0t=e^x(1-4/x)$ leaves $-(2C/a)\,e^{-x}/(x-2)^2$, whose size falls steadily as $x$ grows from 4.

\section{Numbers for nitrogen-aluminium pairs}

\textbf{Q.} Show me the size of this in a real crystal.

\textbf{A.} Take nitrogen donors and aluminium acceptors in cubic 3C-SiC at 10 K. The gap is about 2.4 eV; I set $E_g=2.39$ eV as a model input, which only places the band as a whole. Rough typical values for the rest are $E_D=0.055$ and $E_A=0.26$ eV, with $\varepsilon_r=9.7$. The conduction valleys have masses of roughly $0.68$ and $0.25\,m_e$, whose density-of-states mean is $(0.68\times0.25^2)^{1/3}m_e=0.349\,m_e$. This gives $a=1.41$ nm. Also $C=0.148$ eV\,nm, $2C/a=211$ meV and $E_\infty=2.075$ eV. The prefactor $W_0=10^6$ s$^{-1}$ and the densities, $10^{17}$ donors and $10^{16}$ acceptors per cm$^3$, are round model choices.

At $t=1$ ms, $L=\ln1000=6.908$. The root is $x=7.648$: both sides of (\ref{root}) are then $0.477$. The three-term expansion gives $7.654$. Thus $r_p=1.409\times7.648/2=5.39$ nm and $C/r_p=27.6$ meV. From (\ref{shift}) the shift per decade is
\begin{equation}
-2.303\times210.7\ \text{meV}\times\frac{3.648}{7.648\times5.648^2}=-7.3\ \text{meV}.
\end{equation}

\begin{center}
\begin{tabular}{rccccc}
\hline
$t$ & $r_p$ & $\frac a2L$ & $C/r_p$ & shift/decade & FWHM\\
(ms) & (nm) & (nm) & (meV) & (meV) & (meV)\\
\hline
0.01 & 3.17 & 1.62 & 46.8 & $-8.6$ & 45.7\\
0.1 & 4.07 & 3.24 & 36.4 & $-10.5$ & 22.5\\
1 & 5.39 & 4.87 & 27.6 & $-7.3$ & 11.4\\
10 & 6.86 & 6.49 & 21.6 & $-4.8$ & 6.6\\
100 & 8.40 & 8.11 & 17.7 & $-3.3$ & 4.2\\
\hline
\end{tabular}
\end{center}

In this model the peak moves by 29 meV over the four decades, or about 8 nm at a wavelength near 590 nm. The bare logarithm is about half the true separation at 0.01 ms and 3\% below it at 100 ms. With the exponential rate (\ref{rate}), the fastest shift per decade falls at 0.044 ms, between the first two rows, so the listed shifts need not decrease from the first row to the second. The first row is the least reliable, because its pairs are close. With the full overlap $S$ and a hole decay length of 0.49 nm, the shift at 0.01 ms is only $-3.9$ meV per decade, and the fastest shift falls near 0.14 ms.

As a test of the Jacobian, emission at these five delays was sorted directly into energy bins 0.02 meV wide. The highest bin agreed with (\ref{root}) within 0.05 meV each time.

\textbf{Q.} The band is wider than its shift per decade in every row.

\textbf{A.} Yes. Between neighbouring rows the bands overlap, so one compares whole spectra. Over two late decades the band does step clear of its former place: at half maximum it covers $C/r$ from 21.7 to 33.1 meV at 1 ms, and from 15.3 to 19.6 meV at 100 ms. The widths listed come from the spread of separations alone.

\section{Where a real sample departs from the model}

\textbf{Q.} You chose $W_0$. How much hangs on that?

\textbf{A.} More than on the other corrections sized here. Equation (\ref{root}) contains $W_0$ and $t$ only as a product, so a tenfold larger $W_0$ moves every row by one decade. At 1 ms the Coulomb energy would be 21.6 meV instead of 27.6; with a tenfold smaller $W_0$ it would be 36.4 meV. A measured series of peak energies can therefore serve to fit $W_0$, provided that $a$, $C$ and $E_\infty$ are known accurately. For the five delays of the table, an error of 5 meV in $E_\infty$ alone changes the fitted $W_0$ about fourfold.

\textbf{Q.} The valleys are not spherical, and the hole is not a point.

\textbf{A.} Let the tail in each valley follow its direction-dependent mass, and add the rates of the three valleys, with $W_0$ held fixed. The 1 ms peak then moves by $-1.2$ meV. Using the full overlap $S$ with a hole decay length of 0.49 nm, and keeping the large-distance prefactor fixed, moves it by $+0.9$ meV. The red shift from 0.1 to 10 ms is 14.8 meV in the simple model, 14.7 meV with anisotropic valleys and 15.2 meV with the extended hole. Over these two decades the shift is thus less sensitive to the two corrections than the 1 ms peak position is. This does not extend to the shortest delay, where the pairs are close: at 0.01 ms the extended hole moves the peak by $-2.4$ meV, and the red shift over all four decades falls from 29.2 to 26.5 meV.

Adding the valley rates suits phonon replicas in which each valley needs its own phonon. Silicon carbide is indirect, and in its no-phonon line the valley amplitudes can interfere, with signs that change from site to site. If the three amplitudes add with equal weight and anisotropic tails, and the rate averaged over the sign patterns keeps the prefactor $W_0$, the 1 ms peak moves by about $-3.0$ meV and the red shift from 0.1 to 10 ms falls to about 12.9 meV. The tabulated values leave this out.

\textbf{Q.} And the other centres, the lattice, the temperature?

\textbf{A.} By 100 ms the surviving fraction is $Q=0.765$, so recombination has left ionized centres behind. Treated as independently placed charges, they would have a characteristic (Holtsmark) field that corresponds to 0.9 meV across the dominant pair, and a median field about twice as large. That is an overestimate. Each recombination leaves its two opposite charges only a few nanometres apart, while such pairs lie tens of nanometres from one another, so their fields largely cancel, and the median field then corresponds to about 0.2 meV across the dominant pair. Because the field direction is random, the energy itself is usually smaller than this. It has either sign and spreads the photon energies instead of shifting them all alike. It is small beside the 4.2 meV band width. The donors used up are $0.1\times0.235$, or 2.4\% of the total, so treating them as neutral is sound for this doping ratio. With nearly equal densities it would not be, and the competition factor would no longer be exactly common to all $r$.

Lattice sites allow only discrete separations, but near the 1 ms peak their lines are on average 0.045 meV apart, far less than the band width. The van der Waals attraction of the neutral pair, which (\ref{energy}) leaves out, is roughly 0.01 to 0.02 meV there, depending on how the acceptor polarizability is estimated. It grows as $r^{-6}$ and reaches 0.3 to 0.5 meV at the 0.01 ms peak, where the electrostatic overlap of the two neutral centres adds about 0.3 meV of the opposite sign.

Temperature sets a further limit. Up to a degeneracy factor of order one, which I leave out, detailed balance gives a release rate equal to the capture cross-section times the thermal speed, the effective density of states and $e^{-E_D/k_BT}$. With a rough cross-section of $10^{-12}$ cm$^2$, release is negligible at 10 K but matches a delay of 100 ms near 25 K. Above that, electrons leave their donors before the distant pairs can emit, and the assumption of no release or recapture no longer holds at long delays. This alone need not move the peak: a release rate common to all $r$ dims the band without shifting its maximum. Freed electrons can also recombine directly with acceptors, however, and that loss is not sized here. These figures therefore describe a cryogenic measurement on lightly doped material, not a device at room temperature. The numerical output lists the remaining values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Gap, E_D, E_A (rough): 2.39, 0.055, 0.26 eV
Relative permittivity (rough): 9.7
Masses long., trans., hole (rough): 0.68, 0.25, 0.6 m_e
Density-of-states mass per valley: 0.349 m_e
Lattice constant (rough): 0.436 nm
Rate prefactor W0 (chosen): 1.0e+06 1/s
Donors, acceptors (chosen): 1e+17, 1e+16 cm^-3
Temperature: 10 K
Donor decay length a: 1.409 nm
Hole decay length: 0.494 nm
Coulomb constant C: 0.1484 eV nm
Energy scale 2C/a: 210.7 meV
Distant-pair limit E_inf: 2.0750 eV = 597.51 nm
Early-time plateau of spectral peak, r = 2a: 2.82 nm
t(ms)  ln(W0t)  x(n=4)  r(n=2)nm  r(n=4)nm  (a/2)ln(W0t)nm
  0.01   2.303   4.500    2.293    3.170    1.622
   0.1   4.605   5.782    3.595    4.073    3.244
     1   6.908   7.648    5.094    5.388    4.866
    10   9.210   9.739    6.656    6.861    6.488
   100  11.513  11.922    8.242    8.398    8.110
t(ms)  C/r(meV)  E_peak(eV)  wavelength(nm)  W*t at peak
  0.01   46.83   2.12183   584.33   0.111
   0.1   36.45   2.11145   587.20   0.308
     1   27.55   2.10255   589.68   0.477
    10   21.64   2.09664   591.35   0.589
   100   17.68   2.09268   592.47   0.664
t(ms)  shift(meV/decade)  FWHM(meV)  dx/dln(t)  Q(t)
  0.01    -8.63    45.72   0.360   0.994
   0.1   -10.45    22.46   0.720   0.976
     1    -7.26    11.38   0.875   0.935
    10    -4.77     6.58   0.933   0.865
   100    -3.28     4.20   0.959   0.765
Fastest shift: x = 5.236, W0*t = 44.4, t = 0.0444 ms
Expansion L+4/L+8/L^2 at 1 ms: x = 7.654
Red shift 0.01 to 100 ms: 29.15 meV = 8.14 nm
Neglected effects:
Peak change at 1 ms, anisotropic valleys: -1.23 meV
Peak change at 1 ms, finite hole radius: 0.87 meV
Red shift 0.1 to 10 ms, model: 14.81 meV
  with anisotropic valleys: 14.72 meV
  with finite hole radius: 15.22 meV
Random-field energy across pair at 100 ms: 0.91 meV
Van der Waals energy at 1 ms peak: 0.019 meV
Mean spacing of lattice pair lines at 1 ms peak: 0.045 meV
Capture cross-section (rough): 1e-12 cm^2
Thermal release rate at 10 K: 10^-16.2 1/s
Release matches 100 ms delay at: 24.6 K
\end{verbatim}
